# Permittivity from Dipole Fluctuations: Block Averaging and Its Error Bar

## Definitions and conventions

A cell of volume $V$ at temperature $T$ contains $N$ molecules with permanent dipoles, held in a rigid host. The algebra is in atomic units, so that $D=E+4\pi P$. Lengths in the example are in angstrom, energies in eV and times in ps.

- $\mathbf M=\mu\sum_i\mathbf u_i$ is the dipole of the cell, where $\mathbf u_i$ are unit vectors. The effective moment $\mu$ includes the polarization that a molecule induces in its surroundings, and the same $\mu$ is assumed to couple to the field.
- $\varepsilon_h$ is the permittivity of the host with the molecular dipoles held fixed, and $\varepsilon=\varepsilon_h+\Delta\varepsilon$ is the total static permittivity.
- The cell has conducting (tin-foil) boundary conditions. The field $\mathbf E$ that turns the dipoles is then the macroscopic field.
- $A=|\mathbf M-\langle\mathbf M\rangle|^2$ is the quantity to be averaged.

A run of length $t_r$ is sampled at intervals $\Delta t$. For a stationary series with covariance $c_k$ at lag $k$, let $\rho_k=c_k/c_0$. The integrated autocorrelation time is

$$\tau=\Delta t\Big(\tfrac12+\sum_{k\ge1}\rho_k\Big)\;\longrightarrow\;\int_0^\infty\rho(t)\,dt\quad(\Delta t\to0).$$

It is written $\tau_M$ for the series $\mathbf M$ and $\tau_A$ for the series $A$. Error bars are one standard deviation.

## The fluctuation formula

In a static field the energy is $H=H_0-\mathbf M\cdot\mathbf E$. With classical Boltzmann weights,

$$\langle M_a\rangle_E=\frac{\int M_a\,e^{-(H_0-\mathbf M\cdot\mathbf E)/kT}}{\int e^{-(H_0-\mathbf M\cdot\mathbf E)/kT}} .$$

Differentiating the numerator brings down $M_a/kT$. Differentiating the denominator gives the subtracted term:

$$\frac{\partial\langle M_a\rangle}{\partial E_a}\bigg|_{E=0}=\frac{\langle M_a^2\rangle-\langle M_a\rangle^2}{kT}.$$

The molecular polarization is $\langle\mathbf M\rangle/V$, and it adds $4\pi\,\partial P_a/\partial E_a$ to the permittivity. The average over the three axes is

$$\Delta\varepsilon=\frac{4\pi}{3VkT}\big(\langle M^2\rangle-|\langle\mathbf M\rangle|^2\big)=\frac{4\pi\langle A\rangle}{3VkT}.\tag{1}$$

This step does not require the dipoles to be independent. The subtraction matters in a disordered solid, where molecules anchored to pore walls may give one cell a frozen mean dipole $\mathbf M_0$. Leaving it in would add $4\pi|\mathbf M_0|^2/(3VkT)$, which is not a response to the field.

For independent, freely turning dipoles $\langle\mathbf u_i\cdot\mathbf u_j\rangle=0$ when $i\ne j$, so $\langle A\rangle=N\mu^2$.

## A model with a known answer

The example is a cubic cell of porous SiO2 with edge 40 Å, $\varepsilon_h=2.5$ and $T=300$ K ($kT=0.02585$ eV). It contains 48 water molecules with $\mu=0.5$ e Å. Of these, 32 reorient in 10 ps, and 16, taken to lie near the pore wall, in 100 ps. Each molecule keeps its direction for a random, exponentially distributed time with this mean and then jumps to a new direction drawn uniformly from the sphere.

One atomic unit of charge squared is 14.40 eV Å, so equation (1) gives

$$\Delta\varepsilon=\frac{4\pi\times48\times0.5^2\times14.40}{3\times40^3\times0.02585}=0.4375,\qquad \varepsilon=2.937 .$$

As a test by another road, the polarization in a weak field of 0.01 MV/cm was computed by quadrature over orientations in SI units. It also gives $\Delta\varepsilon=0.4375$.

A run lasts 20 ns and is sampled every 5 ps, which makes 4000 samples. To reveal the true scatter, 600 independent runs were made. Their mean is 0.4369.

## Variance of a correlated mean

Let $v_B$ be the variance of the mean of $B$ successive samples, which span $t_B=B\Delta t$. Writing the square of the sum as a double sum, and noting that lag $k\ge1$ occurs $2(B-k)$ times,

$$v_B=\frac1{B^2}\sum_{i,j=1}^{B}c_{|i-j|}=\frac{c_0}{B}\Big[1+2\sum_{k=1}^{B-1}\Big(1-\frac kB\Big)\rho_k\Big].\tag{2}$$

If the correlation has died out well before $t_B$, the sums may be extended to infinity:

$$v_B\simeq\frac{c_0}{B}\Big[\frac{2\tau}{\Delta t}-\frac2B\sum_{k\ge1}k\rho_k\Big]
=\frac{2\tau c_0}{t_B}\Big(1-\frac{s}{t_B}\Big),\tag{3}$$

$$s=\frac{\Delta t^2\sum_{k\ge1} k\rho_k}{\tau}\;\longrightarrow\;\frac{\int_0^\infty t\rho\,dt}{\int_0^\infty\rho\,dt}.$$

For the whole run $s/t_r$ is negligible, and the variance of the mean is $2\tau c_0/t_r$. The run is worth $t_r/2\tau$ independent samples. Sampling more densely than $\tau$ adds data but little information.

## Which autocorrelation time?

The permittivity is an average of $A$, so $\tau_A$ enters. For the independent rotors it follows from the motion of single molecules. Isotropy gives

$$\langle u_{ia}(0)u_{ib}(t)\rangle=\tfrac13\delta_{ab}\,\varphi_i(t).$$

In the jump model $\varphi_i=e^{-t/\tau_i}$: this is the probability that no jump has occurred, and after a jump the memory is lost.

Here $\langle\mathbf M\rangle=0$, so

$$A=N\mu^2+2\mu^2\sum_{i<j}\mathbf u_i\cdot\mathbf u_j .$$

The first term is constant. In the covariance of the second, two different pairs contribute nothing, because at least one molecule then appears only once and its direction averages to zero. For the same pair,

$$\langle(\mathbf u_i\cdot\mathbf u_j)_0(\mathbf u_i\cdot\mathbf u_j)_t\rangle=\sum_{a,b}\frac{\delta_{ab}\varphi_i}{3}\,\frac{\delta_{ab}\varphi_j}{3}=\frac{\varphi_i\varphi_j}{3}.$$

Multiplying by $4\mu^4$ and summing over pairs,

$$\mathrm{Cov}[A(0),A(t)]=\frac{4\mu^4}{3}\sum_{i<j}\varphi_i\varphi_j=\frac{2\mu^4}{3}\Big[\Big(\sum_i\varphi_i\Big)^2-\sum_i\varphi_i^2\Big].\tag{4}$$

At $t=0$ this is $\mathrm{Var}(A)=\tfrac23N(N-1)\mu^4$. For $N=1$ it vanishes, as it must, since $|\mathbf M|^2$ is then fixed. For large $N$ the last sum is smaller than the first by a factor of order $N$, and the normalized correlation of $A$ becomes $\varphi^2$, where $\varphi=\sum_i\varphi_i/N$ is that of $\mathbf M$. Hence

$$\tau_A\to\int_0^\infty\varphi^2\,dt,\qquad \tau_M\to\int_0^\infty\varphi\,dt .$$

If all molecules share one exponential, $\varphi=e^{-t/\tau_1}$, then $\tau_A=\tau_M/2$. With two populations this rule fails. Equation (4) then contains $32\times31=992$ fast terms decaying in 5 ps, $2\times32\times16=1024$ mixed terms decaying in $1/(1/10+1/100)=9.09$ ps, and $16\times15=240$ slow terms decaying in 50 ps:

$$\tau_A=\frac{992\times5+1024\times9.09+240\times50}{2256}=11.64\ \text{ps}.$$

The sum over samples 5 ps apart gives 11.93 ps. It is larger because it is a trapezoidal sum of a convex function. The autocorrelation measured over all runs also gives 11.93 ps. Half of $\tau_M=40.15$ ps would be 20.07 ps. Squaring $\varphi$ suppresses the slow tail, which carries most of $\tau_M$.

## The error bar of the permittivity

Dividing the standard deviation of the mean by $\langle A\rangle=N\mu^2$,

$$\frac{\delta(\Delta\varepsilon)}{\Delta\varepsilon}=\frac{1}{N\mu^2}\sqrt{\frac{2\tau_A}{t_r}\cdot\frac{2N(N-1)\mu^4}{3}}=\sqrt{\frac43\Big(1-\frac1N\Big)\frac{\tau_A}{t_r}} .\tag{5}$$

The numbers of the example give

$$\sqrt{\tfrac43\times\tfrac{47}{48}\times\frac{11.93}{20000}}=2.79\,\%,\qquad\delta(\Delta\varepsilon)=0.0122 .$$

The scatter among the 600 runs is 0.0118. It lies 3% below the prediction, and a scatter found from 600 runs is itself uncertain by about $1/\sqrt{1200}=2.9\%$. The rule $\tau_A=\tau_M/2$ would give 0.0158, which the runs rule out.

For large $N$ the relative error hardly depends on $N$. At fixed relaxation times a bigger cell does not give a better relative error, because $\mathbf M$ remains a single fluctuating vector. A longer run does help: runs of a quarter of the length scatter 2.075 times as much, where equation (5) gives 2. Solving (5) for the run length, an absolute error of 0.005 needs

$$t_r=\tfrac43\times\tfrac{47}{48}\times11.93\times\Big(\frac{0.4375}{0.005}\Big)^2\text{ps}\approx119\ \text{ns}.$$

In practice $\langle\mathbf M\rangle$ is unknown and is replaced by the run mean $\overline{\mathbf M}$. Let $\delta\mathbf M=\mathbf M-\langle\mathbf M\rangle$. Expanding the square and averaging over the run (overbar),

$$\overline{|\mathbf M-\overline{\mathbf M}|^2}=\overline{|\delta\mathbf M|^2}-|\overline{\delta\mathbf M}|^2 .$$

By the variance of a correlated mean, $2\tau c_0/t_r$, applied to each component of $\mathbf M$, the last term has the expectation $(2\tau_M/t_r)\langle A\rangle$. The estimate is therefore low by the fraction $2\tau_M/t_r=0.40\%$, and the runs give 0.42%. So $\tau_M$ governs this bias, while $\tau_A$ governs the scatter. The scatter with the mean subtracted is again 0.0118.

## Block averaging

One run must supply its own error bar. Cut it into $n=t_r/t_B$ blocks with means $b_j$, let $\bar b$ be the run mean, and form

$$e^2=\frac{1}{n(n-1)}\sum_{j=1}^n(b_j-\bar b)^2 .$$

With $m=\langle A\rangle$, the identity $\sum_j(b_j-\bar b)^2=\sum_j(b_j-m)^2-n(\bar b-m)^2$ has the expectation $nv_B-nv_r$, where $v_r$ is the true variance of the run mean. Therefore

$$\langle e^2\rangle=\frac{v_B-v_r}{n-1}.\tag{6}$$

This holds for any stationary series $A$ formed with the known $\langle\mathbf M\rangle$, whatever the correlation between blocks. For long blocks, insert (3) for both variances and use $t_r=nt_B$:

$$\langle e^2\rangle=\frac{2\tau_Ac_0}{t_r}\cdot\frac{(n-1)-\dfrac{s}{t_B}\Big(n-\dfrac1n\Big)}{n-1}=\frac{2\tau_Ac_0}{t_r}\Big[1-\frac{s}{t_B}\,\frac{n+1}{n}\Big].\tag{7}$$

As blocks grow, $e^2$ rises to a plateau at the true variance, as long as many blocks remain. In the opposite limit of one sample per block, $e^2\simeq c_0\Delta t/t_r$. The error bar is then too small by the factor $\sqrt{\Delta t/2\tau_A}=\sqrt{5/23.86}=0.46$.

The table gives the error of $\Delta\varepsilon$. The first run uses its own mean dipole, while the other two columns use the known zero mean.

| block (ps) | first run | rms of 600 runs | equation (6) |
|---:|---:|---:|---:|
| 5 | 0.0052 | 0.0056 | 0.0056 |
| 50 | 0.0087 | 0.0098 | 0.0098 |
| 100 | 0.0094 | 0.0107 | 0.0107 |
| 250 | 0.0104 | 0.0115 | 0.0116 |
| 500 | 0.0119 | 0.0119 | 0.0119 |
| 1000 | 0.0095 | 0.0121 | 0.0120 |

The average over runs follows (6). The first run rises and then drops at 1000 ps, where 20 blocks remain. That drop is comparable with the noise estimated next.

## Choosing the block

Short blocks give a bias and long blocks give noise. To find the noise, treat the $b_j$ as independent, measure them from their mean, and let their variance be $\sigma^2$ and their fourth moment $(3+\kappa)\sigma^4$. The excess kurtosis $\kappa$ is zero for a Gaussian. Then

$$ne^2=\frac1n\sum_jb_j^2-\frac{1}{n(n-1)}\sum_{i\ne j}b_ib_j .$$

The two sums are uncorrelated. The variance of the first term is $(2+\kappa)\sigma^4/n$. In the second, each product occurs twice, which gives $2n(n-1)\sigma^4/[n(n-1)]^2$. Since $2/n+2/[n(n-1)]=2/(n-1)$,

$$\frac{\mathrm{Var}(e^2)}{\langle e^2\rangle^2}=\frac{2}{n-1}+\frac{\kappa}{n}.\tag{8}$$

The runs give $\kappa=0.68$ at 500 ps ($n=40$) and 0.45 at 1000 ps ($n=20$). Equation (8) then predicts relative scatters of $e^2$ of 26% and 36%, and the measured ones agree to within a fifth of these values.

For blocks much longer than every correlation time, the variance and the fourth cumulant of a block sum both grow in proportion to $t_B$. Hence $\kappa\propto1/t_B$, and $\kappa/n$ does not depend on the block. Here the measured $\kappa$ falls by a factor of 1.5 rather than 2, but a fourth moment is hard to sample, and its statistical error can account for most of the difference. Still, $\kappa/n$ changes only from 0.017 to 0.022, while $2/(n-1)$ doubles from 0.05 to 0.11.

The relative error of $e$ is half that of $e^2$. Its mean square is, for large $n$,

$$\Big(\frac{s}{2t_B}\Big)^2+\frac{t_B}{2t_r}+\frac{\kappa}{4n}.$$

With the last term taken as constant, the derivative with respect to $t_B$ vanishes when $s^2/(2t_B^3)=1/(2t_r)$:

$$t_B=(s^2t_r)^{1/3}.\tag{9}$$

For the example,

$$s=\frac{992\times5^2+1024\times9.09^2+240\times50^2}{992\times5+1024\times9.09+240\times50}=27.0\ \text{ps},$$

and $t_B=(27.0^2\times20000)^{1/3}=244$ ps. This is the continuous-time value of $s$; the sum over samples 5 ps apart gives 26.2 ps and a block of 239 ps. The nearest block length tried is 250 ps, with 80 blocks. Its bias is $27.0/500=5.4\%$ and its Gaussian noise $\sqrt{250/40000}=7.9\%$. Taking $\kappa/n=0.017$ over from 500 ps, the total is $\sqrt{0.0029+0.0063+0.0043}=11.6\%$. Over the 600 runs the rms miss of the error bar is 14.4% at 100 ps, 11.5% at 250 ps, 13.0% at 500 ps and 17.3% at 1000 ps. The minimum is shallow, so a rough value of $s$ suffices.

For a single exponential with large $N$, $\rho_A=e^{-2t/\tau_1}$ gives $s=\tau_A=\tau_1/2$. The relative error (5) becomes $\sqrt{2\tau_1/3t_r}$, and the best block is $(\tau_1^2t_r/4)^{1/3}$.

## The algorithm

1. Discard the approach to equilibrium and record $\mathbf M$ at intervals no longer than the fast relaxation.
2. Subtract $\overline{\mathbf M}$, form $A$, and obtain $\Delta\varepsilon$ from (1).
3. Compute $e$ for blocks of growing length and look for a plateau while at least some tens of blocks remain.
4. Estimate $s$ from the measured autocorrelation of $A$, cut off where it sinks into noise, and put it into (9). If the correlation has a slow tail, the cut removes part of it and makes $s$ too small. Treat the result as a starting value, and lengthen the block if $e$ is still rising there.
5. Report $\Delta\varepsilon$ with the error $4\pi e/(3VkT)$, and obtain $\tau_A=t_re^2/[2\mathrm{Var}(A)]$.
6. Compare $t_r$ with the slowest relaxation that the physics of the system allows.

The first run gives $\Delta\varepsilon=0.423\pm0.010$, or $\varepsilon=2.923$. It lies 1.4 of its own error bars below the true 0.4375. Its plateau gives $\tau_A=9.9$ ps, 17% below the true value. By (7) a deficit of 11% is expected from the bias, and the rest is within the noise of $e^2$.

Over all runs, the blocked bar covers the true value in 63.7% of cases, against 68.3% for a normal distribution with a perfectly known width. A bar short by 5.4% would by itself lower the coverage to about 66%. The fraction itself is uncertain by 2 percentage points, but systematic effects also push it down: the bar is noisy, the estimate is biased low by the subtraction of the mean, and a run with a low estimate tends to have a short bar as well, so that misses lie more often below the true value than above it. The bar that ignores correlation covers the true value in 37.5% of cases.

## What one run cannot show

Suppose that a population relaxes with a time $\tau_s\gg t_r$. Its dipole hardly changes during the run and is removed with the mean. The share of its variance that remains is one minus the normalized variance of its run mean:

$$1-\frac{2}{t_r^2}\int_0^{t_r}(t_r-t)\,e^{-t/\tau_s}dt\simeq1-\Big(1-\frac{t_r}{3\tau_s}\Big)=\frac{t_r}{3\tau_s},$$

where the exponential was expanded to first order. For $\tau_s=1$ μs and $t_r=20$ ns this is about 0.7%. If all 16 slow molecules behaved in this way, the run would miss 33% of $\Delta\varepsilon$, or 0.145, more than ten times the error bar. The plateau describes the motion that the run has sampled and gives no warning of the rest.

## The model beside a real film

A permittivity of 2.5 is roughly typical of porous silica-based low-k films. The assumed water is 1.73% of the dry mass at a film density of 1.3 g/cm³, a plausible rough uptake for a film whose pores are not fully hydrophobic. In the model it raises the static permittivity, and with it the low-frequency capacitance of a capacitor filled with the film, by $0.4375/2.5=17.5\%$. At angular frequency $\omega$ each population contributes only the fraction $1/(1+\omega^2\tau_i^2)$ of its share, so the rise is smaller at GHz signal frequencies: about 12.5% at 3 GHz, where the slow water has largely dropped out.

Real films break the assumption of independence, since adsorbed water forms hydrogen bonds with other water and with the pore wall. At the mean spacing of 11 Å the dipole coupling $\mu^2/r^3$ is $0.10\,kT$, and the mean cosine of an isolated pair is zero to four decimals. Even so, evenly spread dipoles are not quite independent in a periodic tin-foil cell. The trace of the dipole interaction tensor between two sites is there $-4\pi/V$ instead of zero, which to first order gives each pair a mean cosine of $4\pi\mu^2/(9VkT)$. Summed over the 47 partners of a molecule, this raises $\Delta\varepsilon$ by about 14% for unscreened dipoles, and by about 6% if the host screens the coupling by its permittivity of 2.5. At a contact distance of 3 Å the coupling is $5.2\,kT$ and the mean cosine 0.54, for unscreened point dipoles. Because $\langle|\mathbf u_1+\mathbf u_2|^2\rangle=2(1+\langle\cos\theta_{12}\rangle)$, a film in which all water formed such isolated, randomly oriented pairs would have $\Delta\varepsilon$ larger by the factor 1.54, about 0.67, if the coupling is unscreened. Screening by the host would reduce this factor. Anchoring acts the other way: if each slow molecule were held by an aligning energy of 0.1 eV, $\Delta\varepsilon$ would fall by 18%. These shifts by pairing and by anchoring far exceed the statistical error of 2.8%.

Two other effects are simpler. At 1 MV/cm, $\mu E/kT=0.19$, and orientational saturation lowers the ratio $P/E$ of the molecular polarization to the field by 0.25%. The slope $\partial P/\partial E$ along the field, which a small added signal measures, falls about three times as much. At 400 K, with the amount of water and its moment held fixed, $\Delta\varepsilon$ falls to $0.4375\times300/400=0.328$; a film that can lose water on heating would fall further.

Equations (1), (2) and (6) carry over to a simulation with interacting molecules, provided that the series is stationary and the boundary condition is the same. Equations (4) and (5) belong to independent rotors. With interactions, $\tau_A$ and $\mathrm{Var}(A)$ must come from the series itself, which is what the blocks supply. The variance stated in the heading of the program is that of the mean of $A$; to obtain the variance of $\Delta\varepsilon$, multiply it by $[4\pi/(3VkT)]^2$ in atomic units. The full numerical output follows.

## Calculated quantities

```
cell edge 40 angstrom, host permittivity 2.5
temperature 300 K, kT 0.02585 eV
water molecules 32 fast + 16 slow, moment 0.5 e angstrom
water mass / dry film mass 1.73 % at film density 1.3 g/cm3
relaxation times 10 and 100 ps
run 20 ns, sampling 5 ps, samples 4000
independent runs for the tests 600
rms cell dipole 3.464 e angstrom
delta_eps, fluctuation formula 0.4375
delta_eps, field response      0.4375
delta_eps, mean of all runs    0.4369
total permittivity, formula 2.937
tau_M 40.15 ps, half of it 20.07 ps
tau_A predicted 11.93 ps (continuous time 11.64 ps)
tau_A from measured correlation 11.93 ps
error of delta_eps predicted 0.01221 = 2.79 %
true scatter, known mean      0.01180
true scatter, mean subtracted 0.01178
error by wrong rule tau_M/2   0.01584
scatter ratio, quarter run to full run 2.075
loss by mean subtraction 0.421 %, predicted 0.400 %
block (ps), error of delta_eps: one run, rms of runs, expected
       5  0.00524  0.00558  0.00559
      25  0.00785  0.00863  0.00864
      50  0.00872  0.00975  0.00976
     100  0.00941  0.01066  0.01069
     250  0.01044  0.01151  0.01155
     500  0.01185  0.01189  0.01188
    1000  0.00945  0.01209  0.01204
shift time s 27.01 ps, best block 244 ps
chosen block 250 ps, number of blocks 80
rms miss of error bar, block 100 ps: 14.4 %
rms miss of error bar, block 250 ps: 11.5 %
rms miss of error bar, block 500 ps: 13.0 %
rms miss of error bar, block 1000 ps: 17.3 %
kurtosis of block means, 500 ps 0.680, 1000 ps 0.447
one run: delta_eps 0.4230 +- 0.0104
one run: total permittivity 2.923
one run: tau_A from plateau 9.92 ps
coverage of one-sigma bar: blocked 63.7 %, naive 37.5 %
run needed for error 0.005: 119 ns
mean spacing 11.01 angstrom: coupling/kT 0.104, mean cosine 0.0000
contact 3.0 angstrom: coupling/kT 5.16, mean cosine 0.543
slow water anchored by 0.1 eV: delta_eps falls 18.4 %
saturation at 1 MV/cm: delta_eps falls 0.25 %
at 400 K, same water: delta_eps 0.3281
water turning in 1 us: seen by the run 0.66 %
if all slow water did so: delta_eps missed 33.1 %
```
